# Why silica tolerates topological disorder: soft bridges between stiff tetrahedra

## 1. A ring that cannot be unstrained

Take three SiO$_4$ tetrahedra joined in a ring. The ring is a hexagon of alternating Si and O atoms, with three O-Si-O angles and three Si-O-Si angles. Let the rest values be the tetrahedral angle $\theta_T=109.47^\circ$ and a bridge angle $\theta_B=145^\circ$, a round value representing the bent bridges of silica. The hexagon would then need a total angle of

$$3(109.47^\circ+145^\circ)=763.4^\circ .$$

This is impossible. Cut the hexagon into four triangles by diagonals from one corner. The triangle angles add up to $4\times180^\circ=720^\circ$. At each corner the hexagon's angle is at most the sum of the triangle angles meeting there, because angles between directions obey the triangle inequality. The total is therefore at most $720^\circ$, a value that a planar convex ring reaches. On average, each pair of one O-Si-O and one Si-O-Si angle must absorb a misfit at least as large in magnitude as

$$\Delta=240^\circ-109.47^\circ-145^\circ=-14.47^\circ .$$

Let the O-Si-O angle change by $x$ and the bridge by $y$, with $x+y=\Delta$. In the harmonic approximation, with angles in radians,

$$W=\tfrac12K_Tx^2+\tfrac12k_By^2 .$$

Here $k_B$ is the stiffness of a bridge, and $K_T$ is that of one O-Si-O angle when the rest of its tetrahedron may adjust. Inserting $y=\Delta-x$ and setting $dW/dx=0$ gives $K_Tx=k_B(\Delta-x)$, so

$$x=\frac{k_B}{K_T+k_B}\Delta,\qquad y=\frac{K_T}{K_T+k_B}\Delta,\qquad \frac yx=\frac{K_T}{k_B}.$$

Substitution yields

$$W=\frac{\Delta^2}{2}\,\frac{K_Tk_B^2+k_BK_T^2}{(K_T+k_B)^2}=\frac{\Delta^2}{2}\,\frac{K_Tk_B}{K_T+k_B}.$$

Equal shares for the three pairs are best: the energy is convex, so averaging over the pairs at fixed total cannot raise it. The threefold-symmetric planar ring realizes these shares.

The two angles act like springs in series. If $k_B\to0$, the misfit costs nothing. If $k_B\to\infty$, the tetrahedron takes all of it, at a cost $\frac12K_T\Delta^2$. What silica does depends on two stiffnesses, which can be found separately.

## 2. First contribution: the bridge

A small molecule with an open Si-O-Si bridge between fourfold-coordinated silicon atoms is disiloxane, H$_3$Si-O-SiH$_3$. Its energy was computed by restricted Hartree-Fock theory in the 6-31G* basis, with the bond lengths (Si-O at 1.62 Å) and the shape and orientation of the SiH$_3$ groups frozen. This leaves out electron correlation, relaxation of the frozen coordinates and the surrounding solid.

Relative to $145^\circ$, the energy is 1.547 kJ/mol at $140^\circ$ and $-0.985$ kJ/mol at $150^\circ$. With $\delta=5^\circ=0.0873$ rad, the second difference gives

$$k_B=\frac{E(150^\circ)+E(140^\circ)-2E(145^\circ)}{\delta^2}
=\frac{0.562}{0.00762}\approx74\ \text{kJ/mol/rad}^2 .$$

Steps of $10^\circ$ give 76, so the mean cost of opening and closing the bridge by equal amounts is quadratic to about 3 per cent over this range. The local curvature is not constant: the same second difference centred at $140^\circ$ gives about 105, and at $150^\circ$ about 51 kJ/mol/rad$^2$. The value 74 is thus an average over a symmetric spread.

The reference angle is not the minimum of this molecule at this level of theory. The energy falls at every sampled angle up to $180^\circ$, where it lies 2.2 kJ/mol below the value at $145^\circ$. The slope at $145^\circ$ is $-14.5$ kJ/mol/rad. In a symmetric spread of angles about $145^\circ$ the linear term cancels, since $+\delta$ and $-\delta$ occur equally often, and the mean cost is

$$\tfrac12\left[E(145^\circ+\delta)+E(145^\circ-\delta)\right]-E(145^\circ)=\tfrac12k_B\delta^2 .$$

For a one-sided change the slope does not cancel. Treating $145^\circ$ as a rest angle, as the ring and the networks below do, assumes that the solid supplies the balancing force and that the curvature keeps its value at $145^\circ$. The value also depends on the frozen orientation of the SiH$_3$ groups: turning both by $60^\circ$ about their Si-O bonds gives about 97 instead of 74 kJ/mol/rad$^2$. It depends on the level of theory as well: in the larger def2-TZVP basis the same difference gives about 86 at the Hartree-Fock level and about 61 kJ/mol/rad$^2$ with second-order (MP2) correlation, where the slope shrinks to about $-6$ kJ/mol/rad. In every case the bridge is soft compared with the tetrahedral angle examined next. The calculation does not identify the electronic cause.

## 3. Second contribution: the tetrahedral angle

### One angle cannot change alone

Let $\mathbf u_1,\dots,\mathbf u_4$ be unit vectors along the four Si-O bonds. Expanding the square of their sum gives

$$\Big|\sum_i\mathbf u_i\Big|^2=4+2\sum_{i<j}\cos\theta_{ij}.$$

For the regular tetrahedron the vector sum vanishes, so after a small distortion the left side is of second order. The sum of the cosines therefore has no first-order change. All six angles start from the same $\theta_T$, so this change is $-\sin\theta_T\sum\delta\theta_{ij}$, and hence

$$\sum_{i<j}\delta\theta_{ij}=0\quad\text{to first order}.$$

Six angles thus supply five independent small distortions.

Assign each angle the energy $\frac12k_T\delta\theta^2$ and change one of them by $\delta$. The other five must add up to $-\delta$. For a fixed sum, the sum of squares is least when they are equal, so each changes by $-\delta/5$:

$$W_T=\tfrac12k_T\left(\delta^2+5\,\frac{\delta^2}{25}\right)=\tfrac35k_T\delta^2 .$$

With $W_T=\frac12K_T\delta^2$, this means $K_T=\frac65k_T$.

The pattern must also be geometrically possible. Change two opposite angles, which share no oxygen, by $a$ and $b$, keeping their planes perpendicular. Each of the other four angles then obeys

$$\cos\theta_\times=-\cos\frac{\theta_T+a}{2}\cos\frac{\theta_T+b}{2}.$$

To first order, using $\sin\frac{\theta_T}{2}\cos\frac{\theta_T}{2}=\frac12\sin\theta_T$,

$$-\sin\theta_T\,\delta\theta_\times=\tfrac14\sin\theta_T\,(a+b),
\qquad \delta\theta_\times=-\frac{a+b}{4}.$$

For $a=\delta$ and $b=-\delta/5$ this is $-\delta/5$, as required. A numerical minimization over bond directions confirms the factor $3/5$.

### The stiffness from a molecule

In Si(OH)$_4$ all six angles at silicon are O-Si-O angles. For the distortion just described, write

$$W(a,b)=\tfrac12A(a^2+b^2)+Bab .$$

The two opposite angles are equivalent by symmetry, hence the common coefficient $A$. Symmetric differences remove the linear terms, which need not vanish in this molecule. As for the bridge, the costs are therefore means over opening and closing, and treating $\theta_T$ as the rest angle is an assumption. Equal changes $a=b=\delta$ cost $(A+B)\delta^2$ and opposite changes $a=-b=\delta$ cost $(A-B)\delta^2$. Energies at $5^\circ$ steps, at the same level of theory and with frozen bond lengths and Si-O-H angles, give

$$A=670.6,\qquad B=-8.3\ \text{kJ/mol/rad}^2 .$$

Now hold $a$ fixed and relax $b$. From $Ab+Ba=0$ follows $b=-Ba/A$, and

$$K_T=A-\frac{B^2}{A}\approx670\ \text{kJ/mol/rad}^2 .$$

No other change of the oxygen directions needs to be relaxed at this order. The remaining three can be chosen so that each changes sign under at least one of the two mirror reflections that the distortion keeps, so a term in the energy bilinear in one of them and $a$ is forbidden.

These numbers also show where the one-constant description fails. Inserting $\delta\theta_\times$ into its energy gives

$$W=\tfrac12k_T\left[a^2+b^2+\tfrac14(a+b)^2\right],$$

so $A=\frac54k_T$, $B=\frac14k_T$ and $B/A=0.2$. The molecule has $B/A=-0.012$: the opposite angle hardly responds. Choosing $k_T=K_T/1.2\approx559$ kJ/mol/rad$^2$ reproduces the cost of changing one of these two angles. For their combined changes the model is approximate: relative to the molecule, it overestimates the cost of equal changes by about 27 per cent and underestimates that of opposite changes by about 18 per cent. The orientation of the OH groups makes the other four angles inequivalent to these two, so using the same constant for all six is a further approximation. The stiffness itself depends on that frozen orientation. Here each O-H bond lies in the plane of the distorted O-Si-O angle and points away from the partner oxygen, which is not the lowest arrangement: turning the four OH groups by $90^\circ$ about their Si-O bonds lowers the energy by about 15 kJ/mol and raises $A-B$ from 679 to about 790 kJ/mol/rad$^2$. For the orientation used here, the def2-TZVP basis leaves $A-B$ near 680 at the Hartree-Fock level, and MP2 correlation lowers it to about 620.

## 4. Weighing equal distortions

For the same angular change the ratio of costs is

$$\frac{W_T}{W_B}=\frac{\frac12K_T\delta^2}{\frac12k_B\delta^2}=\frac{K_T}{k_B}\approx\frac{670}{74}\approx9 .$$

With the SiH$_3$ groups turned as described in Section 2, the ratio would be about 7. Measured by $(A-B)/k_B$, which is 9.2 here, the def2-TZVP basis gives about 8 at the Hartree-Fock level and about 10 with MP2, and the lower OH arrangement gives about 11. The ratio is thus known only to lie between roughly 7 and 11. The values 74 and 670 are kept in what follows.

At $\delta=10^\circ=0.1745$ rad, a bridge costs 1.1 kJ/mol and a tetrahedral angle 10.2 kJ/mol, each averaged over opening and closing. The second value extends a curvature obtained from $5^\circ$ steps.

The difference grows when the angles are counted. An SiO$_2$ unit has two bridges and six O-Si-O angles. If all have the same root-mean-square (rms) deviation $\sigma$, the costs per unit are

$$2\cdot\tfrac12k_B\sigma^2=k_B\sigma^2,\qquad 6\cdot\tfrac12k_T\sigma^2=3k_T\sigma^2 .$$

For $\sigma=10^\circ$ they are about 2.2 and 51 kJ/mol, a ratio of about 23 within the one-constant model. A broad spread of bridge angles is affordable, whereas an equally broad spread inside the tetrahedra is not.

In the three-membered ring, the sharing formula gives

$$x=-14.47^\circ\times\frac{73.8}{73.8+670.5}=-1.43^\circ,\qquad y\approx-13.0^\circ,$$

and an energy of 2.1 kJ/mol per pair. This uses the bridge curvature at $145^\circ$; since the molecular bridge stiffens as it closes, the estimate is on the low side. Had the tetrahedral angle taken the whole misfit, the cost would have been $\frac12(670.5)(0.2526)^2\approx21$ kJ/mol.

The tolerance has limits. Two tetrahedra sharing an edge form a ring of two Si and two O atoms, whose planar angle sum is $360^\circ$, or $180^\circ$ per pair. The misfit is then $-74.5^\circ$, far outside the harmonic range. For four tetrahedra the rest angles add up to $1018^\circ$, below the planar limit of $1080^\circ$, so the angle sum no longer forces any strain: the ring can pucker.

## 5. Third contribution: connectivity

A soft angle helps only if the rest of the network leaves it free to vary. Per SiO$_2$ unit there are nine coordinates. The stiff constraints are four bond lengths and five independent tetrahedral angles, also nine. Holding the two bridge angles as well would raise the number to eleven.

With free bridges the count is balanced. With fixed bridges there are more conditions than coordinates, and an irregular network cannot in general satisfy them all. Each oxygen joins only two silicon atoms, so its one bond angle is the soft one. Corner sharing matters as well: chains of edge-sharing tetrahedra have the same count, but there, if the tetrahedra stay regular, the small ring of two Si and two O atoms keeps the bridge angle at or below $70.5^\circ$, far from its rest value.

Counting alone does not prove that the conditions are independent. A disordered periodic network of 64 Si and 128 O atoms, described below, has 576 coordinates. With free bridges it has 576 constraints, and the matrix of their first derivatives has rank 573 at fixed cell size. The three missing dimensions are uniform translations, which change no constraint. Thus all but three combinations of small misfits in bonds and tetrahedral angles can be removed to first order. With bridges fixed there are 704 constraints but still rank 573, which leaves 131 combinations that cannot be removed.

This disordered network is therefore not floppy: in a fixed cell, every small internal motion changes some bond length or tetrahedral angle, although a few do so only weakly (the smallest nonzero singular value of the derivative matrix is about 0.5 per cent of the median). A balanced count alone does not ensure this. In the symmetric crystal of Section 6, which has the same count, more of the constraints are redundant, and some internal motions leave all of them unchanged to first order. What free bridges provide is room to accommodate misfit. Being a first-order statement, the count does not guarantee an unstrained structure for every topology.

## 6. All contributions together

The causal claim can be examined by changing the topology and then changing only the bridge stiffness. The starting point is a cristobalite-like crystal in which all rest angles are satisfied. A bond switch takes a bridged pair A-B, a neighbour C of A and a neighbour D of B, and replaces the bridges A-C and B-D by B-C and A-D. Every Si keeps four oxygens and every O keeps two silicons, but the rings change. Six switches produce 17 five-membered rings (counted in Si atoms) in one network and 21 in another; the crystal has none.

The energy contains harmonic bonds, with a round stretching constant of 3000 kJ/mol/Å$^2$, and angular terms

$$\frac{k}{2\sin^2\theta_0}(\cos\theta-\cos\theta_0)^2 .$$

Near $\theta_0$, $\cos\theta-\cos\theta_0\approx-\sin\theta_0\,(\theta-\theta_0)$, so each term has curvature $k$. Atoms and cell edges are relaxed, and the lower of two minima is kept; it need not be the lowest that exists. Repulsion between non-bonded atoms is omitted. In both disordered networks with soft bridges, and in the second one with stiff bridges, some oxygen atoms of different tetrahedra therefore come within about 2 Å of each other, which a real solid would not allow. In the stiff case the bridge constant is raised from $k_B$ to $k_T$.

| Network, bridge | Strain per Si (kJ/mol) | rms O-Si-O | rms Si-O-Si |
|---|---:|---:|---:|
| 1, soft | 13.0 | 3.6° | 13.5° |
| 1, stiff | 22.2 | 5.7° | 4.2° |
| 2, soft | 19.6 | 4.3° | 16.2° |
| 2, stiff | 34.7 | 7.0° | 5.8° |

The deviations are from the rest angles. With soft bridges they include an average closing of the bridges by 5° to 6°, so the spread is not quite symmetric about $145^\circ$. The crystal has no strain beyond numerical error in either case, so a stiff bridge does not penalize this ordered structure, in which all rest angles can be met. It does penalize both disordered networks: their strain energy rises by factors of about 1.7 and 1.8. With soft bridges the angular deviation sits mainly in the bridges, nearly four times as large there as in the tetrahedra.

The omitted repulsion affects these figures. If oxygen atoms of different tetrahedra repel each other harmonically below 2.8 Å, with a constant of 300 kJ/mol/Å$^2$, the strain energy rises by a factor of only about 1.6 in both networks, and the deviation in the soft bridges is about three times that in the tetrahedra. The direction of both results is unchanged.

The energy is distributed differently. For the first soft network, the harmonic estimates per Si are

$$k_B\sigma_B^2=73.8\,(0.236)^2\approx4.1,\qquad
3k_T\sigma_T^2=3(559)(0.0627)^2\approx6.6\ \text{kJ/mol}.$$

The smaller tetrahedral distortions thus carry more energy than the larger bridge distortions. The remaining 2.4 kJ/mol combines bond stretching with the difference between the cosine and quadratic forms.

This explains why the total does not grow in proportion to the bridge stiffness, which rises by a factor of $559/73.8\approx7.6$. Only the bridge part is multiplied if the atoms stay put. In the cosine form used for the network that part is 5.2 kJ/mol, somewhat more than the harmonic estimate, so the energy would become $13.0+6.6\times5.2\approx47$ kJ/mol. The relaxed stiff network stores only 22 kJ/mol, because distortion moves from the bridges into the tetrahedra and, to a smaller extent, into the bonds. The ninefold ratio of Section 4 compares equal distortions; it is not the ratio of the energies of two relaxed networks.

The strain energies are not predictions for silica glass. The switches were placed at random, none was rejected for its cost, and they are dense for so small a cell. That a network selected for low energy would have less distorted tetrahedra is a plausible conjecture, not tested here.

Silica's tolerance, within this model, therefore rests on two facts together. Bending a bridge costs about one ninth as much as an equal change of a tetrahedral angle (between roughly one seventh and one eleventh for the molecular settings examined), and corner sharing leaves just enough freedom for the bridges to take up most of the angular misfit. The disorder still has a price, part of which is paid inside the tetrahedra. Most of the values behind these estimates are listed in the numerical output.

## Numbers as computed

```
Si-O length 1.62 A; bridge reference 145 deg
tetrahedral angle 109.47 deg
Disiloxane, RHF/6-31G*, energy relative to 145 deg:
  Si-O-Si 135 deg: 3.893 kJ/mol
  Si-O-Si 140 deg: 1.547 kJ/mol
  Si-O-Si 145 deg: 0.000 kJ/mol
  Si-O-Si 150 deg: -0.985 kJ/mol
  Si-O-Si 155 deg: -1.585 kJ/mol
  Si-O-Si 180 deg: -2.249 kJ/mol
slope at 145 deg: -14.51 kJ/mol/rad
kB from 5 deg steps: 73.8 kJ/mol/rad^2
kB from 10 deg steps: 75.8 kJ/mol/rad^2
Si(OH)4: A = 670.6, B = -8.3 kJ/mol/rad^2; B/A = -0.012
KT (one angle, rest relaxed): 670.5 kJ/mol/rad^2
kT = KT/1.2: 558.7 kJ/mol/rad^2
cost ratio KT/kB: 9.09
numerical W/(kT d^2) at 1 deg: 0.6000
other five angles / d: -0.202 to -0.199
5 deg: bridge 0.281, tetrahedral 2.553 kJ/mol
10 deg: bridge 1.124, tetrahedral 10.212 kJ/mol
3-ring misfit per Si-O-Si/O-Si-O pair: -14.47 deg
  O-Si-O share: numeric -1.44, formula -1.43 deg
  bridge share: numeric -13.03 deg
  energy per pair: numeric 2.120, formula 2.120 kJ/mol
Network: 64 Si, 128 O, 6 bond switches
stretching constant 3000 kJ/mol/A^2
crystal strain energy per Si: soft 4.4e-13, stiff 2.0e-12 kJ/mol
disordered network 1: 17 five-membered rings
  strain per Si: soft bridge 13.044, stiff bridge 22.249 kJ/mol, ratio 1.71
  soft: rms O-Si-O 3.59, Si-O-Si 13.50 deg
  stiff: rms O-Si-O 5.65, Si-O-Si 4.23 deg
disordered network 2: 21 five-membered rings
  strain per Si: soft bridge 19.565, stiff bridge 34.741 kJ/mol, ratio 1.78
  soft: rms O-Si-O 4.26, Si-O-Si 16.23 deg
  stiff: rms O-Si-O 6.95, Si-O-Si 5.82 deg
degrees of freedom 576
constraints, bridge free: 576, rank 573
constraints, bridge fixed: 704, rank 573
```
